# Peak condition for thermally stimulated current from a depleted trap: test program

```python
"""
Thermally stimulated current (TSC) of a depleted electron trap.
Result under test: with emission rate e(T) = A T^2 exp(-E/kT), heating at
constant rate beta, no retrapping and fixed depletion width W, the current
I = q S W e n / 2 peaks where e(Tm) = beta (E + 2 k Tm) / (k Tm^2).
E: activation energy (eV); A: prefactor (1/(s K^2)); n: filled trap density;
S: diode area; x = E/(k Tm). SI units inside, except energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expn

q, h, hbar, kJ = sc.e, sc.h, sc.hbar, sc.k
k = kJ / q                              # eV/K
mass_ratio, eps_r = 0.067, 12.9         # GaAs, rough typical values
m = mass_ratio * sc.m_e
eps = eps_r * sc.epsilon_0
E, sigma = 0.40, 1e-18                  # eV, m^2
ND, NT = 1e21, 5e19                     # m^-3
area, bias, barrier = 1e-6, 2.0, 0.80   # m^2, V, eV
beta, T_start, T_end = 0.5, 100.0, 200.0
drift_speed = 1e5                       # m/s, rough
breakdown_field = 4e7                   # V/m, rough

gamma = 16 * np.pi * m * kJ**2 / h**3
A = gamma * sigma


def emission(T):
    return A * T**2 * np.exp(-E / (k * T))


def peak_from_condition(rate):
    return brentq(lambda T: np.log(emission(T) / rate)
                  - np.log(E / (k * T**2) + 2 / T), 60, 500, xtol=1e-11)


def locate_peak(T, current):
    """Maximum of a sampled curve: (temperature, height)."""
    top = current > 0.7 * current.max()
    spline = CubicSpline(T[top], np.log(current[top]))
    roots = spline.derivative().roots(extrapolate=False)
    assert len(roots) == 1
    return roots[0], np.exp(spline(roots[0]))


def integrate_trap(rate, T0):
    """Integrate the rate equation; return T, filled fraction, e*n/n0."""
    T = np.linspace(T0, T_end, int(round((T_end - T0) / 0.05)) + 1)
    sol = solve_ivp(lambda t, n: -emission(t) * n / rate, (T0, T_end), [1.0],
                    method="DOP853", t_eval=T, rtol=1e-10, atol=1e-13,
                    max_step=0.5)
    assert sol.success
    return T, sol.y[0], emission(T) * sol.y[0]


# Prefactor: sum of speed times Boltzmann factor over all band states
T_check = 170.0
k_th = np.sqrt(2 * m * kJ * T_check) / hbar
flux = quad(lambda s: s**3 * np.exp(-s * s), 0, 12)[0]
flux *= (2 / (2 * np.pi)**3) * 4 * np.pi * k_th**4 * hbar / m
assert abs(flux / (gamma * T_check**2) - 1) < 1e-8

# Peak temperature, height and remaining filling against the rate equation
Tm = peak_from_condition(beta)
x = E / (k * Tm)
T, filled, signal = integrate_trap(beta, T_start)
T_ode, height_ode = locate_peak(T, signal)
assert abs(T_ode - Tm) < 2e-3
exponent = (x + 2) * np.exp(x) * expn(4, x)
remaining = np.exp(-exponent)
remaining_ode = float(CubicSpline(T, filled)(T_ode))
assert abs(remaining_ode - remaining) < 1e-4
assert abs(height_ode / (emission(Tm) * remaining) - 1) < 1e-5
low = np.exp(-(x + 2) / (x + 3))
high = np.exp(-(x + 2) / (x + 4))
assert np.exp(-1) < low < remaining_ode < high

# Exactly one maximum over the visible curve; start temperature
visible = signal > 1e-8 * signal.max()
rising = np.diff(signal[visible]) > 0
assert np.count_nonzero(rising[1:] != rising[:-1]) == 1
T_late, _, signal_late = integrate_trap(beta, Tm - 15)
assert abs(locate_peak(T_late, signal_late)[0] - Tm) < 5e-3
_, _, signal_hot = integrate_trap(beta, Tm + 3)
keep = signal_hot > 1e-6 * signal_hot.max()
assert np.all(np.diff(signal_hot[keep]) < 0)

# External charge: move the depletion edge so that the voltage stays fixed
# (scaled units: donor density 1, initial width 1)
sheet = 1e-5
depths = (np.arange(20) + 0.5) / 20
fractions = []
for depth in depths:
    edge = brentq(lambda w: w * w / 2 + sheet * depth - 0.5, 0.5, 1.5,
                  xtol=1e-15)
    fractions.append((edge + sheet - 1) / sheet)
fractions = np.array(fractions)
assert np.max(np.abs(fractions - (1 - depths))) < 1e-4
assert abs(fractions.mean() - 0.5) < 1e-4

# Dependence on heating rate, peaks taken from the rate equation
rates = np.array([beta / 2, beta, 2 * beta])
peaks = np.array([locate_peak(*integrate_trap(r, T_start)[::2])[0]
                  for r in rates])
du = 1 / (k * peaks[0]) - 1 / (k * peaks[2])
slope4 = (np.log(peaks[0]**4 / rates[0])
          - np.log(peaks[2]**4 / rates[2])) / du
slope2 = (np.log(peaks[0]**2 / rates[0])
          - np.log(peaks[2]**2 / rates[2])) / du
assert abs(slope4 - (E - 2 * k * Tm / (x + 2))) < 1e-4
assert abs(slope2 - (E + 2 * k * Tm * (x + 1) / (x + 2))) < 1e-4
dT_dln = Tm / (x + 4 - 2 / (x + 2))
assert abs((peaks[2] - peaks[0]) / np.log(4) / dT_dln - 1) < 1e-3

# Hand iteration
guesses = [150.0]
for _ in range(4):
    g = guesses[-1]
    guesses.append(E / (k * np.log(A * k * g**4
                                   / (beta * (E + 2 * k * g)))))
assert abs(guesses[-1] - Tm) < 0.05
contraction = abs((guesses[4] - Tm) / (guesses[3] - Tm))
assert abs(contraction - (4 - 2 / (x + 2)) / x) < 0.01
T_no_prefactor = brentq(lambda t: emission(t) / beta - E / (k * t**2),
                        100, 250)

# Diode quantities at the peak
Nc = 2 * (2 * np.pi * m * kJ * Tm / h**2)**1.5
fermi_depth = k * Tm * np.log(Nc / ND)
built_in = barrier - fermi_depth
voltage = built_in + bias
W = np.sqrt(2 * eps * voltage / (q * ND))
F_max = q * ND * W / eps
I_peak = q * area * W * NT / 2 * emission(Tm) * remaining
charge = q * area * W * NT / 2


# Field-enhanced emission, summed over depth with the external weight
def peak_with_field(enhancement):
    grid = np.linspace(T_start, T_end, 2001)
    total = np.zeros_like(grid)
    for u in (np.arange(40) + 0.5) / 40:
        e_local = emission(grid) * enhancement(grid, F_max * (1 - u))
        lost = cumulative_trapezoid(e_local / beta, grid, initial=0)
        total += (1 - u) * e_local * np.exp(-lost)
    return locate_peak(grid, total)[0]


s_grid = np.linspace(0, 1, 301)


def tunnel_integral(temp, field):
    temp = np.atleast_1d(temp)[:, None]
    z_top = E / (k * temp)
    z = z_top * s_grid**3
    action = 4 / 3 * np.sqrt(2 * m) * (kJ * temp)**1.5 / (q * hbar * field)
    values = np.exp(z - action * z**1.5) * 3 * z_top * s_grid**2
    return 1 + trapezoid(values, s_grid, axis=1)


def tunnel_weak(temp, field):
    tau = hbar / (2 * kJ * temp)
    return np.exp((q * field)**2 * tau**3 / (3 * m * hbar))


def poole_frenkel(temp, field):
    return np.exp(np.sqrt(q * field / (np.pi * eps)) / (k * temp))


assert abs(peak_with_field(lambda t, f: 1.0) - Tm) < 5e-3
shift_integral = peak_with_field(tunnel_integral) - Tm
shift_weak = peak_with_field(tunnel_weak) - Tm
shift_pf = peak_with_field(poole_frenkel) - Tm

# Traps that stay filled near the edge, or empty near the metal
lam = np.sqrt(2 * eps * (E - fermi_depth) / (q * ND))
W_zero = np.sqrt(2 * eps * built_in / (q * ND))
x_empty = max(W_zero - lam, 0.0)
edge_factor = 2 * quad(lambda u: 1 - u, 0, 1 - lam / W)[0]
both_factor = 2 * quad(lambda u: 1 - u, x_empty / W, 1 - lam / W)[0]
assert abs(edge_factor - (1 - (lam / W)**2)) < 1e-10

# Current from the full change of electrode charge at fixed voltage
full = signal / np.sqrt(1 - filled * NT / ND)
T_width, height_width = locate_peak(T, full)

v_mean = np.sqrt(8 * kJ * Tm / (np.pi * m))
recapture = sigma * v_mean * NT * W / drift_speed
richardson = 4 * np.pi * q * m * kJ**2 / h**3
image = np.sqrt(q * F_max / (4 * np.pi * eps))
leakage = area * richardson * Tm**2 * np.exp(-(barrier - image) / (k * Tm))
E00 = hbar / 2 * np.sqrt(ND / (m * eps))


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Effective mass / electron mass", mass_ratio, "")
show("Relative permittivity", eps_r, "")
show("Activation energy E", E, "eV")
show("Capture cross-section", sigma * 1e4, "cm2")
show("Donor density", ND * 1e-6, "cm^-3")
show("Trap density", NT * 1e-6, "cm^-3")
show("Diode area", area * 1e4, "cm2")
show("Reverse bias", bias, "V")
show("Schottky barrier", barrier, "eV")
show("Heating rate", beta, "K/s")
show("Start temperature", T_start, "K")
show("gamma", gamma * 1e-4, "cm^-2 s^-1 K^-2")
show("Prefactor A", A, "s^-1 K^-2")
for i, g in enumerate(guesses):
    show(f"Hand iteration {i}", g, "K", ".3f")
show("Peak temperature, condition", Tm, "K", ".3f")
show("Peak temperature, rate equation", T_ode, "K", ".3f")
show("Root if the 2kT term is dropped", T_no_prefactor, "K", ".3f")
show("kTm", k * Tm * 1e3, "meV", ".3f")
show("x = E/kTm", x, "", ".3f")
show("Emission rate at peak", emission(Tm), "s^-1")
show("Exponent (x+2) exp(x) E4(x)", exponent, "", ".5f")
show("Filled fraction at peak, formula", remaining, "", ".5f")
show("Filled fraction at peak, rate equation", remaining_ode, "", ".5f")
show("Lower, upper bound on fraction", low, f", {high:.5f}", ".5f")
show("Fermi level below band edge at Tm", fermi_depth, "eV")
show("Total band bending", voltage, "V")
show("Depletion width", W * 1e9, "nm", ".1f")
show("Total external charge", charge * 1e12, "pC")
show("Peak current", I_peak * 1e12, "pA")
for r, p in zip(rates, peaks):
    show(f"Rate-equation peak at {r:g} K/s", p, "K", ".3f")
show("dTm/d ln(beta)", dT_dln, "K", ".3f")
show("Slope of ln(Tm^4/beta) plot", slope4, "eV", ".5f")
show("Slope of ln(Tm^2/beta) plot", slope2, "eV", ".5f")
show("Maximum field", F_max * 1e-8, "MV/cm")
show("Max field / rough breakdown field", F_max / breakdown_field, "")
show("Tunnelling factor at max field, integral",
     tunnel_integral(Tm, F_max)[0], "")
show("Tunnelling factor at max field, weak-field",
     tunnel_weak(Tm, F_max), "")
show("Peak shift, tunnelling integral", shift_integral, "K", ".2f")
show("Peak shift, weak-field tunnelling", shift_weak, "K", ".2f")
show("Peak shift if one-dimensional Poole-Frenkel applied", shift_pf, "K", ".2f")
show("Edge layer with filled traps", lam * 1e9, "nm", ".1f")
show("Current factor, edge layer", edge_factor, "", ".3f")
show("Current factor, edge + cooling at zero bias", both_factor, "", ".3f")
show("Peak shift, width change", T_width - Tm, "K", ".3f")
show("Current factor, width change", height_width / height_ode, "", ".4f")
show("Recapture probability in transit", recapture, "", ".2e")
show("Thermionic leakage at Tm", leakage * 1e12, "pA", ".2e")
show("Contact tunnelling energy E00", E00 * 1e3, "meV", ".3f")
print("PASS")
```

It prints:

```
Effective mass / electron mass: 0.067
Relative permittivity: 12.9
Activation energy E: 0.4 eV
Capture cross-section: 1e-14 cm2
Donor density: 1e+15 cm^-3
Trap density: 5e+13 cm^-3
Diode area: 0.01 cm2
Reverse bias: 2 V
Schottky barrier: 0.8 eV
Heating rate: 0.5 K/s
Start temperature: 100 K
gamma: 2.01e+20 cm^-2 s^-1 K^-2
Prefactor A: 2.01e+06 s^-1 K^-2
Hand iteration 0: 150.000 K
Hand iteration 1: 173.565 K
Hand iteration 2: 169.917 K
Hand iteration 3: 170.438 K
Hand iteration 4: 170.363 K
Peak temperature, condition: 170.372 K
Peak temperature, rate equation: 170.372 K
Root if the 2kT term is dropped: 169.987 K
kTm: 14.682 meV
x = E/kTm: 27.245
Emission rate at peak: 0.08583 s^-1
Exponent (x+2) exp(x) E4(x): 0.93964
Filled fraction at peak, formula: 0.39077
Filled fraction at peak, rate equation: 0.39077
Lower, upper bound on fraction: 0.38025 , 0.39220
Fermi level below band edge at Tm: 0.07674 eV
Total band bending: 2.723 V
Depletion width: 1970.5 nm
Total external charge: 7.893 pC
Peak current: 0.2647 pA
Rate-equation peak at 0.25 K/s: 166.662 K
Rate-equation peak at 0.5 K/s: 170.372 K
Rate-equation peak at 1 K/s: 174.241 K
dTm/d ln(beta): 5.465 K
Slope of ln(Tm^4/beta) plot: 0.39900 eV
Slope of ln(Tm^2/beta) plot: 0.42836 eV
Maximum field: 0.02764 MV/cm
Max field / rough breakdown field: 0.0691
Tunnelling factor at max field, integral: 2.787
Tunnelling factor at max field, weak-field: 1.121
Peak shift, tunnelling integral: -4.35 K
Peak shift, weak-field tunnelling: -0.35 K
Peak shift if one-dimensional Poole-Frenkel applied: -11.37 K
Edge layer with filled traps: 678.9 nm
Current factor, edge layer: 0.881
Current factor, edge + cooling at zero bias: 0.569
Peak shift, width change: -0.055 K
Current factor, width change: 1.0100
Recapture probability in transit: 3.09e-04
Thermionic leakage at Tm: 1.67e-08 pA
Contact tunnelling energy E00: 0.632 meV
PASS
```
